# First-order Thomson shift of the hot spot in a Joule-heated line

**Q.** A uniform line carries a current and is held at the same temperature at both ends. Joule heat is the same everywhere. By symmetry the hottest point is the middle. Why should it move?

**A.** The current has a direction, and it carries heat as well as charge. Let the line occupy $-L/2\le x\le L/2$, with both ends at $T_b$ and a uniform current density $J$, positive along $+x$. The state is steady, heat leaves through the ends alone, and the resistivity $\rho$ and thermal conductivity $\kappa$ are constant. The heat flux and the field are

$$q=-\kappa T'+STJ,\qquad E=\rho J+ST',$$

where $S$ is the thermopower and a prime means $d/dx$. The term $STJ$ is Peltier heat, with the Peltier coefficient $ST$ given by Kelvin's relation. The field $E$ is minus the gradient of the electrochemical potential per unit charge, so $JE$ is the power delivered per volume.

**Q.** You have put in a thermopower, but the effect is supposed to depend on the Thomson coefficient. Where does that come from?

**A.** From the energy balance. In a steady state $q'=JE$. Charge conservation makes $J$ uniform, so

$$q'=-\kappa T''+J\left(ST'+T\frac{dS}{dT}T'\right),\qquad JE=\rho J^2+JST'.$$

The term $JST'$ stands on both sides and cancels. With the Thomson coefficient $\tau=T\,dS/dT$, what remains is

$$\kappa T''-\tau JT'+\rho J^2=0 .$$

The Thomson heat released per volume is $-\tau JT'$. For $\tau>0$ and $J>0$ it is negative in the left half, where the temperature rises along the current, and positive in the right half. Heat is taken from the left and given to the right, so the maximum should move along the current. For $\tau<0$ it should move against it.

From here on $\tau$ is constant. Dividing by $\kappa$ gives

$$T''-aT'+s=0,\qquad a=\frac{\tau J}{\kappa},\qquad s=\frac{\rho J^2}{\kappa}.$$

No $\hbar$, mass or elementary charge appears, so the equation reads the same in atomic units and in SI.

**Q.** The direction is plausible. How large is the shift?

**A.** Treat $a$ as small and write $T=T_0+T_1+\dots$, where $T_1$ is proportional to $a$. At zeroth order $T_0''=-s$, so $T_0'=-sx+c$. Equal end temperatures require $\int T_0'\,dx=cL=0$, hence $c=0$. One more integration gives

$$T_0=T_b+\frac s2\left(\frac{L^2}{4}-x^2\right),$$

with the peak in the middle and a rise $\Delta T_0=sL^2/8$.

At first order the Thomson term acts on the known slope:

$$T_1''=aT_0'=-asx\quad\Rightarrow\quad T_1=-\frac{as}{6}x^3+c_1x+c_2 .$$

The ends stay at $T_b$, so $T_1(\pm L/2)=0$. Adding the two conditions gives $c_2=0$. Subtracting them gives $c_1L=asL^3/24$, so $c_1=asL^2/24$ and

$$T_1=\frac{as}{6}\,x\left(\frac{L^2}{4}-x^2\right),\qquad T_1'=as\left(\frac{L^2}{24}-\frac{x^2}{2}\right).$$

At the maximum $x_*$ the total slope vanishes: $-sx_*+T_1'(x_*)=0$. Since $x_*$ is itself of order $a$, the term in $x_*^2$ contributes at order $a^3$ and is dropped. Therefore

$$x_*=\frac{aL^2}{24}=\frac{\tau JL^2}{24\,\kappa}.$$

**Q.** You dropped the second-order temperature $T_2$. Could it spoil the coefficient?

**A.** No. It obeys $T_2''=aT_1'$, whose right side is even in $x$, and it vanishes at both ends. So $T_2$ is even and its slope is zero in the middle. At $x_*$ that slope is of order $a^2x_*$, which is third order. The first correction to $x_*$ is therefore of order $a^3$.

**Q.** It is odd that the resistivity has disappeared. A line that heats more should be affected more.

**A.** The temperature distortion does grow with the heating, since $T_1$ contains $s$. But the curvature of the peak grows in the same ratio. The shift is the slope added in the middle divided by that curvature, so $s$ cancels.

This holds at fixed $J$. If the peak rise is held fixed instead, $\rho$ returns. Define

$$p=\frac{aL}{2}=\frac{\tau JL}{2\kappa},\qquad x_*=\frac{p}{12}L .$$

From $\Delta T_0=\rho J^2L^2/(8\kappa)$ one has $JL=\sqrt{8\kappa\Delta T_0/\rho}$, and so

$$p=\tau\sqrt{\frac{2\Delta T_0}{\kappa\rho}} .$$

At a fixed rise and fixed material coefficients, $p$ does not depend on the length. In this model a shorter line has a proportionally smaller shift, and the fraction $x_*/L$ stays the same.

**Q.** What does "small" mean here? For large $\tau$ your formula would put the hot spot outside the line.

**A.** The equation can be solved in closed form. For $v=T'$ it reads $v'=av-s$, with the solution $v=s/a+Be^{ax}$. Integration gives

$$T=\frac{s}{a}x+\frac Ba e^{ax}+D .$$

Subtracting the two end conditions gives $sL/a+(2B/a)\sinh p=0$, so $B=-sL/(2\sinh p)$. At the peak $v=0$, which means

$$e^{ax_*}=-\frac{s}{aB}=\frac{2\sinh p}{aL}=\frac{\sinh p}{p},\qquad x_*=\frac1a\ln\frac{\sinh p}{p}.$$

For small $p$, $\sinh p/p=1+p^2/6+p^4/120+\dots$, and its logarithm is $p^2/6+p^4(1/120-1/72)+\dots=p^2/6-p^4/180+\dots$. Hence

$$x_*=\frac{aL^2}{24}\left(1-\frac{p^2}{30}+\dots\right).$$

The first-order law thus needs $p^2\ll30$. The hot spot never leaves the line. For $p>0$, $\sinh p/p$ is the average of $e^{pt}$ over $-1<t<1$, which is less than $e^p$, so $x_*<p/a=L/2$. For $p<0$ the mirror image holds. When $p\gg1$, $\sinh p\approx e^p/2$ and $x_*\approx L/2-\ln(2p)/a$: the peak crowds against the end.

**Q.** Does the Thomson effect also make the line hotter?

**A.** To first order the peak temperature does not change. Adding the end conditions gives $D=T_b-(B/a)\cosh p=T_b+sL\coth p/(2a)$. At the peak $Be^{ax_*}=-s/a$, so

$$T(x_*)-T_b=\frac{s}{a^2}\left[\ln\frac{\sinh p}{p}-1+p\coth p\right].$$

With $p\coth p=1+p^2/3-p^4/45+\dots$ the bracket is $p^2/2-p^4/36+\dots$. Since $sp^2/(2a^2)=sL^2/8$, the rise is $\Delta T_0(1-p^2/18+\dots)$.

What does change at first order is where the heat goes. From $T_1'(\pm L/2)=-asL^2/12$, the heat conducted out of the right end is

$$-\kappa T'(L/2)=\kappa\left(\frac{sL}{2}+\frac{asL^2}{12}\right)=\frac{\rho J^2L}{2}\left(1+\frac p3\right),$$

and out of the left end it is $(\rho J^2L/2)(1-p/3)$. The sum is the Joule heat. The total Thomson heat, $-\tau J\int T'dx$, is zero because the end temperatures are equal.

**Q.** Give me numbers for something that could be built.

**A.** Take a suspended line of degenerate n-type In2O3, 500 nm long and 50 nm thick, with ends at 300 K and $J=3.0$ MA/cm². The material values are rough: carrier density $5\times10^{19}$ cm⁻³, mobility 50 cm²/Vs, effective mass 0.30 electron masses and $\kappa=5$ W/(m K). Density and mobility give $\rho=2.50$ mΩ cm.

The Thomson coefficient needs $S(T)$. For a parabolic band with an energy-independent relaxation time, carriers of energy $\varepsilon$ contribute to the conductivity with weight $\varepsilon^{3/2}(-\partial f/\partial\varepsilon)$, where $f$ is the Fermi function. The thermopower is $S=-\langle\varepsilon-\mu\rangle/(eT)$ with this weight, where $\mu$ is the chemical potential. Deep in the degenerate regime $\varepsilon^{3/2}\approx\mu^{3/2}[1+3(\varepsilon-\mu)/(2\mu)]$ and $\langle(\varepsilon-\mu)^2\rangle=\pi^2k_B^2T^2/3$, so

$$S\approx-\frac{\pi^2k_B^2T}{2eE_F}.$$

With $E_F=0.165$ eV this is −66.6 µV/K at 300 K. The full integrals at fixed density give −64.8 µV/K, and their temperature derivative gives $\tau=-60.6$ µV/K. These digits belong to the model, not to the material. A relaxation time proportional to $\varepsilon^{-1/2}$ or $\varepsilon^{3/2}$ gives $\tau=-46$ or $-102$ µV/K, and a nonparabolic band (edge mass 0.18, nonparabolicity 0.5 eV⁻¹) gives $-43$ µV/K. The first-order shift changes in proportion. With all factors in SI,

$$p=\frac{(-60.6\times10^{-6})(3.0\times10^{10})(500\times10^{-9})}{2\times5.0}=-0.0909,$$

$$x_*=\frac{-0.0909}{12}\times500\ \text{nm}=-3.79\ \text{nm}=-37.9\ \text{Å}.$$

The sign means a shift against the current, which is along the drift of the electrons. The peak rise is

$$\Delta T_0=\frac{(2.497\times10^{-5})(3.0\times10^{10})^2(500\times10^{-9})^2}{8\times5.0}=140\ \text{K}.$$

**Q.** Has that been compared with anything except your own algebra?

**A.** The pair $q=-\kappa T'+STJ$, $q'=JE$ was solved numerically for these inputs, without using the Thomson equation. It gives −3.787 nm, against −3.788 nm from the first-order law. The relative difference is the expected $p^2/30=2.8\times10^{-4}$. Reversing the current reverses the shift. The heat conducted out of the right and left ends is 0.970 and 1.030 times half the Joule heat, as $1\pm p/3$ requires.

With $\tau$ made twenty times larger and all else fixed, $p=-1.82$. The numerical shift is then −68.8 nm and the first-order law gives −75.8 nm, about 10% too large in magnitude relative to the numerical value.

**Q.** A shift of 3.8 nm is only about as long as the electron mean free path, by my estimate. Is it meaningful to speak of it?

**A.** The local equations require the temperature to vary slowly over a mean free path, and here it varies over hundreds of nanometres. The shift is a property of that smooth profile. It would, however, be hard to see as a displaced maximum. Between the middle and the peak the temperature changes by about $\Delta T_0(2x_*/L)^2\approx0.03$ K.

The odd part $T_1$ is a better signature. Its extreme lies where $L^2/4-3x^2=0$, at $x=L/(2\sqrt3)=144$ nm, and has the value

$$T_1=\frac{as}{6}\cdot\frac{L}{2\sqrt3}\cdot\frac{L^2}{6}=\frac{asL^3}{72\sqrt3}=-1.64\ \text{K}.$$

Two points at ±144 nm therefore differ by about 3.3 K in this model, with the left one hotter.

**Q.** The coefficients of a real line change by far more than 0.03% over 140 K. Could that alone move the peak?

**A.** Not by itself. Without Thomson heat the equation is $(\kappa T')'=-\rho J^2$, with $\kappa$ and $\rho$ functions of $T$. The right side is negative, so $\kappa T'$ falls steadily and there is one peak. Starting from the peak with zero slope, the equation gives the same profile to the left and to the right. Equal end temperatures are then reached at equal distances, and the peak is in the middle.

When Thomson heat is present, these variations do change the size of the shift. For the example, using the computed $S(T)$ in place of a constant $\tau$ gives −4.63 nm. Keeping $\tau$ constant but letting $\kappa$ and $\rho$ vary gives −5.15 nm. In that case the lattice part of $\kappa$ falls as $1/T$, the electronic part follows the Wiedemann–Franz law, and $\rho$ rises by a rough 0.05% per kelvin. The change comes from the $1/T$ law, which a thin, defect-rich film need not follow: with a constant lattice part the shift is −3.76 nm.

**Q.** Then the weak point must be the equal end temperatures. Real contacts are not perfect heat sinks.

**A.** It is a delicate assumption. If the right end is hotter than the left by $\delta$, a linear term $\delta x/L$ is added to the profile, and the peak moves by

$$\frac{\delta}{Ls}=\frac{L\,\delta}{8\Delta T_0},$$

which is 0.45 nm per kelvin here. A difference of 8.5 K equals the whole Thomson effect.

The current produces such a difference by itself. Let each contact have thermal resistance $R$, let the metal outside have negligible thermopower, and let all the Peltier heat be released on the line side of $R$. Then $T_b-T_\text{left}=Rq(-L/2)$ and $T_\text{right}-T_b=Rq(L/2)$, so $\delta=R[q(L/2)+q(-L/2)]$. The Joule parts of the two fluxes are opposite and cancel. The Peltier parts add to $2ST_bJ$, and to first order in $R$ they shift the peak by

$$x_P=\frac{2RST_bJ}{Ls}=\frac{2R\kappa ST_b}{L\rho J}.$$

For a rough $R=5$ m²K/GW this is −2.6 nm, in the same direction as the Thomson shift.

**Q.** So the total is −6.4 nm?

**A.** The numerical solution with these contacts gives −7.27 nm. Three corrections account for the difference:

- The Joule heat raises both ends by $R\rho J^2L/2=28$ K. There $ST$ is 1.185 times its value at 300 K, which turns −2.59 nm into −3.07 nm.
- The uneven Thomson outflow adds $\kappa asL^2/6$ to the flux sum, hence a shift $R\kappa aL/6=-0.76$ nm.
- The end difference drives a flux back along the line, which divides both contributions by $1+2R\kappa/L=1.10$.

The contacts then contribute $-3.83/1.10=-3.48$ nm, and with −3.79 nm the sum is −7.27 nm. If only half of the Peltier heat is released on the line side of $R$ the total is −5.9 nm, and if none is, −4.5 nm.

**Q.** Reversing the current will not separate the two effects, since both change sign.

**A.** Their dependence on current helps. With ideal ends, the odd part of the temperature caused by Thomson heat scales as $as\propto J^3$, while the Peltier end difference scales as $J$ to leading order. The part linear in $J$ therefore reveals the contacts. The $J^3$ part is not the Thomson effect of the line alone, because the Joule heating of the ends and the uneven Thomson outflow through the contacts add to it. With the contacts above, the points at ±144 nm differ by 7.8 K, of which 3.1 K is linear in $J$ and 4.7 K cubic, against 3.3 K for ideal ends. At fixed material coefficients and fixed $R$, the ratio of the shifts is

$$\frac{x_P}{x_*}=\frac{6R\kappa}{L}\,\frac{S}{\tau}\,\frac{T_b}{\Delta T_0},$$

so the contacts matter most for short lines and weak heating.

**Q.** How far is this from an actual device?

**A.** Indium oxide serves as a transistor channel and, more heavily doped, as a transparent electrode. The current density is high for such a line and was chosen to give strong heating, and a suspended line is a measuring structure more than a memory cell. Of the simplifications whose effect on the shift was computed here, constant coefficients and ideal ends together cost most. With varying $S$, $\kappa$ and $\rho$, the thermal contacts above and a rough electrical contact resistance of $10^{-8}$ Ω cm², the model gives −11.2 nm and a peak of 545 K, a shift three times that of the simple law. With a constant lattice conductivity in place of the $1/T$ law these become −8.5 nm and 483 K.

If the line lay on 300 nm of oxide with its ends held at 300 K and its coefficients constant, and heat flowed only straight down through the oxide, the peak would drop from 440 to 394 K and the shift would be −3.5 nm. The oxide is not thin compared with the length of the line, so heat also spreads sideways in it. That makes the peak cooler still and the shift smaller: about 375 K and −2.8 nm for a wide line, and roughly 330 K and −2.1 nm for a line 50 nm wide. Radiation from the two faces at the peak is at most $3\times10^{-6}$ of the Joule power, the black-body value. The field is 0.0075 MV/cm. For a rough energy relaxation time of 0.2 ps the electrons are about 8 K hotter than the lattice, estimated with the low-temperature formula for their heat capacity, taken at 300 K. The model leaves this out: it gives electrons and lattice a single temperature, so it cannot tell apart the maxima of the two.

In a phase-change line that crystallizes or melts, the coefficients change abruptly with temperature and the derivation no longer applies. There $\tau JL^2/(24\kappa)$ is at most a first estimate of scale. The numerical output lists the values used here.

## Table of computed values

```
Line length: 500 nm; thickness: 50 nm
End temperature: 300 K
Current density: 3.0 MA/cm2
Thermal conductivity: 5.0 W/(m K)
Carrier density: 5.0e+19 cm^-3
Mobility: 50 cm2/Vs; mass: 0.30 m_e
Resistivity: 2.497 mohm cm
Fermi energy: 0.165 eV
Thermopower at 300 K, Fermi-Dirac: -64.77 uV/K
Thermopower at 300 K, low-T formula: -66.64 uV/K
Thomson coefficient at 300 K: -60.61 uV/K
Small parameter p: -0.0909
Peak rise without Thomson heat: 140.43 K
Shift, first-order law: -3.7882 nm
Shift, first-order law: -37.88 angstrom
Shift, closed formula: -3.7871 nm
Shift, numerical energy balance: -3.7871 nm
Shift, current reversed: 3.7871 nm
p^2/30, relative error of law: 2.76e-04
Relative drop of peak rise, numerical: 4.59e-04
Odd part, extreme value by law: -1.638 K
Odd part there, numerical: -1.637 K
Position of that extreme: 144.3 nm
Heat out of right end / half Joule heat: 0.9697
Heat out of left end / half Joule heat: 1.0303
20-fold Thomson, p: -1.818
20-fold Thomson, numerical shift: -68.82 nm
20-fold Thomson, first-order law: -75.76 nm
Neglected effects: shift (nm), peak temperature (K)
  S(T) from Fermi-Dirac: -4.63 nm, 440.3 K
  kappa(T), rho(T): -5.15 nm, 487.7 K
  thermal contacts + Peltier: -7.27 nm, 468.4 K
  same + contact Joule heat: -7.34 nm, 472.9 K
  all of the above: -11.21 nm, 545.2 K
  line on oxide, fixed ends: -3.52 nm, 394.1 K
Thermal contact resistance: 5.0 m2 K/GW
Peltier shift, small-R formula: -2.59 nm
Electrical contact resistance: 1.0e-08 ohm cm2
Resistivity slope: 5.0e-04 1/K
Electronic thermal conductivity: 0.294 W/(m K)
Oxide: 300 nm, 1.4 W/(m K)
Healing length on oxide: 231 nm
Radiated / Joule power at peak: 3.0e-06
Electric field: 0.0075 MV/cm
Voltage from resistance: 0.374 V
Electron-lattice cooling time: 0.2 ps
Electron excess temperature: 8.4 K
Electron mean free path: 3.75 nm
Electron cooling length: 10.5 nm
```
